\section*{Tilt correction of mask distortion in proximity electron printing}

In proximity electron printing, a beam passes through apertures in a membrane and lands on a wafer a short distance below. If the beam arrives at a slant, the image moves sideways by the product of beam slope and gap. This movement can cancel a known displacement of an aperture. The cancellation holds at the gap for which the slope was set, so a bowed wafer leaves a placement error where the gap differs from that value. The sections below derive the required slope, the residual error and the best single setting for a given range of gaps.

\section{Premises and conventions}

The mask is a flat membrane of thickness $t$. The $z$ axis is normal to it and points from mask to wafer, with $z=0$ at the middle of the membrane. The faces of the membrane then lie at $z=-t/2$ and $z=+t/2$. Lateral positions on mask and wafer are measured along the same axes $x$ and $y$, parallel to the membrane.

The gap $g$ is the $z$ coordinate of the wafer surface at the place where the image lands. It is thus counted from the middle of the membrane. The derivation uses these premises:

\begin{enumerate}
\item Electrons travel in straight lines from the upper face of the membrane to the wafer. No electric or magnetic field acts on them there, and forces between electrons are left out.
\item All electrons that illuminate one aperture have the same slope $\mathbf q=(q_x,q_y)$, where $q_x=dx/dz$ and $q_y=dy/dz$. The slope is held constant while that aperture is exposed.
\item Apertures are rectangular, with sides along $x$ and $y$ and walls along $z$. The membrane absorbs every electron that strikes it, and the beam covers the whole aperture.
\item Mask distortion moves an aperture without rotating or deforming it. An aperture designed for position $\mathbf X$ has its centre at $\mathbf X+\mathbf u$, where $\mathbf u$ is known from a measurement of the mask.
\item The gap is constant across the image of one aperture.
\end{enumerate}

The placement error $\mathbf e$ is the printed position minus the designed position $\mathbf X$. The printed position is the midpoint of the illuminated rectangle on the wafer.

\section{Image shift produced by a slanted beam}

Consider the $x$ direction first. Let the aperture have width $w$ and centre $a=X+u_x$. A ray that crosses the middle of the membrane at $x_0$ follows
\begin{equation}
x(z)=x_0+q_x z .
\label{eq:ray}
\end{equation}
It passes the aperture if it stays between the walls at every depth:
\begin{equation}
|x_0+q_xz-a|\le \frac w2
\qquad\text{for}\qquad -\frac t2\le z\le \frac t2 .
\label{eq:pass}
\end{equation}
The expression inside the bars is linear in $z$, so its magnitude is greatest at one of the two faces. The greater of the two values is $|x_0-a|+|q_x|t/2$. Condition \eqref{eq:pass} therefore becomes
\begin{equation}
|x_0-a|\le \frac{w-|q_x|t}{2}.
\label{eq:interval}
\end{equation}
For $|q_x|t<w$ this is an interval of width $w-|q_x|t$, centred on $a$. The slanted beam loses width to the walls, but the transmitted interval stays centred at the middle of the membrane. This is why the gap is counted from there.

Setting $z=g$ in \eqref{eq:ray} adds the same amount $q_xg$ to every $x_0$. The interval on the wafer thus keeps its width, and its midpoint lies at $a+q_xg$. The walls along $y$ impose a separate condition of the same form on $y_0$ and $q_y$. Together, the two directions give the printed position
\begin{equation}
\mathbf x_{\mathrm p}=\mathbf X+\mathbf u+g\,\mathbf q ,
\label{eq:printed}
\end{equation}
and hence the placement error
\begin{equation}
\mathbf e=\mathbf u+g\,\mathbf q .
\label{eq:error}
\end{equation}

\subsection*{Slope and angle}

If the beam makes an angle $\theta$ with the $z$ axis, then $|\mathbf q|=\tan\theta$. Equation \eqref{eq:error} is linear in the slope, so it needs no small-angle approximation. If the angle in radians is used in place of the slope, the calculated shift is too small by
\begin{equation}
g(\tan\theta-\theta)=\frac{g\theta^3}{3}+\cdots ,
\label{eq:angle}
\end{equation}
because the series of $\tan\theta$ begins with $\theta+\theta^3/3$.

\section{The slope that cancels the distortion}

Let $g_0$ be the gap for which the correction is calculated. Setting $\mathbf e=0$ in \eqref{eq:error} at $g=g_0$ gives
\begin{equation}
\mathbf q=-\frac{\mathbf u}{g_0}.
\label{eq:correction}
\end{equation}
The minus sign states that the beam must lean against the displacement. If an aperture sits too far toward positive $x$, the electrons must move toward negative $x$ on their way to the wafer.

Equation \eqref{eq:correction} applies to each aperture with its own $\mathbf u$. A beam that scans across the mask therefore needs a slope that depends on its position. Changing the slope should not move the beam on the mask, since the beam would then illuminate a place for which another slope was calculated.

\subsection*{Two deflectors that change slope without moving the beam}

Two thin deflectors at heights $L_1>L_2>t/2$ above the middle of the membrane can meet this demand. Let them add the slopes $k_1$ and $k_2$ to a beam that arrives along $z$, with straight flight between and below them. The slope at the mask must be $q$, and the displacement at $z=0$ must vanish:
\begin{equation}
k_1+k_2=q,\qquad k_1L_1+k_2L_2=0 .
\label{eq:deflconditions}
\end{equation}
The second condition gives $k_1=-k_2L_2/L_1$. Inserting this in the first gives $k_2(L_1-L_2)/L_1=q$, so that
\begin{equation}
k_1=-\frac{L_2}{L_1-L_2}\,q,\qquad
k_2=\frac{L_1}{L_1-L_2}\,q .
\label{eq:deflectors}
\end{equation}
The upper deflector bends the beam away from the wanted direction, and the lower one bends it back by a larger amount. The same relations hold for $x$ and $y$.

\section{What a gap error leaves behind}

Now let the actual gap be $g=g_0+\delta g$, while the slope keeps the value \eqref{eq:correction}. Equation \eqref{eq:error} gives
\begin{equation}
\mathbf e=\mathbf u-(g_0+\delta g)\frac{\mathbf u}{g_0}
=\mathbf u-\mathbf u-\frac{\delta g}{g_0}\,\mathbf u .
\end{equation}
The first two terms cancel, which leaves
\begin{equation}
\boxed{\;\mathbf e=-\frac{\delta g}{g_0}\,\mathbf u,\qquad
|\mathbf e|=\frac{|\delta g|}{g_0}\,|\mathbf u|\;}
\label{eq:residual}
\end{equation}
No power of $\delta g$ was dropped, so the result is linear in the gap error under the stated premises. Three consequences follow.

\paragraph{Sign.} If the gap is too large, $\delta g>0$, the image moves too far and the error points against $\mathbf u$. If the gap is too small, part of the original displacement remains and the error points along $\mathbf u$.

\paragraph{Pattern.} If $\delta g$ is the same for all apertures of an exposure field, the residual is the original distortion map multiplied by $-\delta g/g_0$. A mask with a pure magnification error, $\mathbf u=m\mathbf X$, then prints with the magnification error $-m\,\delta g/g_0$.

\paragraph{Benefit.} The corrected error is smaller than the uncorrected one, $|\mathbf e|<|\mathbf u|$ for $\mathbf u\neq0$, if and only if $|\delta g|<g_0$.

\subsection*{A gap counted from the wrong plane}

Suppose that the gap is measured from the lower face of the membrane, which gives $g_0-t/2$, and that this value is used to calculate the slope. At the true gap $g_0$ the slope is then $-\mathbf u/(g_0-t/2)$, and \eqref{eq:error} gives
\begin{equation}
\mathbf e=\mathbf u-\frac{g_0\,\mathbf u}{g_0-t/2}
=-\frac{t/2}{g_0-t/2}\,\mathbf u .
\label{eq:wrongplane}
\end{equation}
This is \eqref{eq:residual} with a gap error of $t/2$ and the measured value as reference gap. Adding half the membrane thickness to the measured value removes it.

\section{The best single setting for a bowed wafer}

A mask smaller than the wafer is stepped from site to site. Let the wafer move at fixed height, without levelling at each site, so that its bow changes the gap from one site to the next. The same aperture, with the same $\mathbf u$, is then printed at gaps between a smallest value $g_1>0$ and a largest value $g_2$. Define
\begin{equation}
\Delta=g_2-g_1,\qquad g_{\mathrm m}=\frac{g_1+g_2}{2}.
\end{equation}
If one slope $\mathbf q$ must serve all sites, which one gives the smallest worst-case error?

The error $\mathbf u+g\mathbf q$ is linear in $g$, so its magnitude is a convex function of $g$. A convex function on an interval takes its greatest value at an end. It is therefore enough to examine
\begin{equation}
\mathbf e_1=\mathbf u+g_1\mathbf q,\qquad
\mathbf e_2=\mathbf u+g_2\mathbf q .
\end{equation}
Multiply the first by $g_2$, the second by $g_1$, and subtract. The slope drops out:
\begin{equation}
g_2\mathbf e_1-g_1\mathbf e_2=(g_2-g_1)\,\mathbf u .
\label{eq:eliminate}
\end{equation}
Let $M$ be the greater of $|\mathbf e_1|$ and $|\mathbf e_2|$. The triangle inequality applied to \eqref{eq:eliminate} gives
\begin{equation}
\Delta\,|\mathbf u|\le g_2|\mathbf e_1|+g_1|\mathbf e_2|
\le (g_1+g_2)M ,
\end{equation}
and therefore
\begin{equation}
M\ge\frac{\Delta}{2g_{\mathrm m}}\,|\mathbf u| .
\label{eq:bound}
\end{equation}
No choice of slope can do better than this bound. The choice $\mathbf q=-\mathbf u/g_{\mathrm m}$ reaches it, because \eqref{eq:residual} with $g_0=g_{\mathrm m}$ and $\delta g=\pm\Delta/2$ gives exactly this magnitude at both ends. The correction should thus be calculated for the midpoint of the gap range, and the gap error that enters the worst case is half the total variation.

If the slope is calculated for the smallest gap instead, then $g_0=g_1$ and the gap error reaches the full $\Delta$. The worst-case error becomes $|\mathbf u|\Delta/g_1$, which is more than twice the bound because $g_1<g_{\mathrm m}$.

\subsection*{Root-mean-square error for a parabolic bow}

Let the bow be parabolic, with $\rho$ the distance from the wafer centre divided by the wafer radius. The gap runs from one end of its range at the centre to the other end at the rim:
\begin{equation}
g-g_{\mathrm m}=\pm\Delta\left(\rho^2-\frac12\right).
\end{equation}
The two signs stand for the two directions of bow. Let the sites cover the wafer evenly, so that an average over sites can be replaced by an average over area. A ring between $\rho$ and $\rho+d\rho$ has the weight $2\rho\,d\rho$. With $s=\rho^2$ this weight becomes $ds$, and
\begin{equation}
\left\langle g-g_{\mathrm m}\right\rangle
=\pm\Delta\int_0^1\left(s-\frac12\right)ds=0,
\qquad
\left\langle (g-g_{\mathrm m})^2\right\rangle
=\Delta^2\int_0^1\left(s-\frac12\right)^2ds=\frac{\Delta^2}{12}.
\end{equation}
With the midpoint setting, the mean error over the wafer is therefore zero. The root-mean-square error is
\begin{equation}
e_{\mathrm{rms}}=\frac{\Delta}{\sqrt{12}\,g_{\mathrm m}}\,|\mathbf u| ,
\label{eq:rms}
\end{equation}
which is the worst-case error \eqref{eq:bound} divided by $\sqrt3$.

\section{A separate setting for each site}

If the gap is measured at each site, the slope can follow it. Let the reading be $\hat g$ and the true gap $g$. The slope $-\mathbf u/\hat g$ makes $\hat g$ the reference gap, and \eqref{eq:residual} gives
\begin{equation}
\mathbf e=-\frac{g-\hat g}{\hat g}\,\mathbf u .
\end{equation}
The bow itself no longer enters, and what remains is the error of the reading. For $\mathbf u\neq 0$, an error budget $\varepsilon$ is met if
\begin{equation}
|g-\hat g|\le\frac{\varepsilon\,\hat g}{|\mathbf u|}.
\label{eq:tolerance}
\end{equation}
The tolerance grows in proportion to the reading, so the smallest reading sets the strictest demand.

\section{Numerical illustration: a gap variation of 2 micrometres}

Wafer bow makes the gap vary by $\Delta=2\ \mu\mathrm m$ in total. The remaining data belong to a model printer. Its midpoint gap is assumed to be 40 $\mu$m, and one aperture is assumed to be displaced by 50 nm toward positive $x$. The assumed membrane thickness is 0.5 $\mu$m, and the assumed aperture width is 100 nm.

\paragraph{Step 1: slope.} Equation \eqref{eq:correction} with $g_0=g_{\mathrm m}$ gives a beam angle of 1.25 mrad, leaning toward negative $x$. By \eqref{eq:angle}, using the angle in place of the slope would change the shift by 2.6 × 10⁻⁵ nm.

\paragraph{Step 2: width.} The walls remove $|q_x|t$, which is 0.625 nm. This is less than the aperture width, as \eqref{eq:interval} requires.

\paragraph{Step 3: placement error.} The slope stays fixed while the gap changes. Equation \eqref{eq:error} gives the following values.

\begin{center}
\begin{tabular}{lccc}
\hline
Site & Gap ($\mu$m) & Image shift (nm) & Placement error (nm)\\
\hline
Smallest gap & 39.0 & -48.75 & 1.25\\
Midpoint gap & 40.0 & -50.00 & 0\\
Largest gap & 41.0 & -51.25 & -1.25\\
\hline
\end{tabular}
\end{center}

The worst-case error is 1.25 nm, or 2.50 percent of the original displacement. For a parabolic bow, \eqref{eq:rms} gives a root-mean-square error of 0.722 nm.

\paragraph{Step 4: cost of a poor reference.} If the slope were calculated for the smallest gap, the worst-case error would rise to 2.56 nm. If the midpoint gap were counted from the lower face of the membrane, \eqref{eq:wrongplane} would give an error of 0.314 nm at the midpoint gap.

\paragraph{Step 5: decision.} Let the assumed budget for this error be 0.5 nm. The worst-case error of the best single setting exceeds it, so by \eqref{eq:bound} no single slope can meet the budget over the whole range. With a separate setting for each site, \eqref{eq:tolerance} requires the gap reading to be correct within 0.390 $\mu$m at a reading of 39.0 $\mu$m. A reading of this accuracy at every site, with no reading below that value, keeps the residual within the budget across the bowed wafer.